# Nearly First-Order Hydrogen Desorption from Paired Dimers on Silicon (100): a program that tests the result

```python
"""
Hydrogen desorption from Si(100) dimers with pairing.
Result under test: if H2 leaves only from doubly occupied dimers and hopping keeps
the dimers in equilibrium, the local order dln(rate)/dln(theta) is 1 + 1/S with
S = sqrt(1 + 4 (K-1) theta (1-theta)).
theta: H atoms per surface Si atom (ML); d0, d1, d2: fractions of dimers with 0, 1, 2 H;
K = exp(pairing energy / kT); k: desorption rate constant of a doubly occupied dimer;
h: hop rate of a single H to the next dimer of the row, per direction.
"""
import itertools
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gammaln

kB = Boltzmann / elementary_charge  # eV/K

# Rough typical inputs
T = 700.0
eps = 0.25
E_des, nu_des = 2.5, 1e15
E_hop, nu_hop = 1.7, 1e13
w_row = 0.03          # attraction of neighbouring paired dimers, eV
a_si = 0.543          # cubic lattice constant, nm
miscut = 0.1          # degrees

kT = kB * T
K = np.exp(eps / kT)
k = nu_des * np.exp(-E_des / kT)
h = nu_hop * np.exp(-E_hop / kT)
b = 4 * h / K


def root_S(theta, K):
    return np.sqrt(1 + 4 * (K - 1) * theta * (1 - theta))


def dimers(theta, K):
    """Closed-form fractions d0, d1, d2, written without cancellation."""
    S = root_S(theta, K)
    s_minus_1 = 4 * (K - 1) * theta * (1 - theta) / (S + 1)
    d1 = 4 * theta * (1 - theta) / (1 + S)
    d2 = theta * (s_minus_1 + 2 * theta) / (S + 1)
    d0 = (1 - theta) * (s_minus_1 + 2 * (1 - theta)) / (S + 1)
    return d0, d1, d2


def order(theta, K):
    return 1 + 1 / root_S(theta, K)


def crossover(K):
    return 0.5 * (1 - np.sqrt(1 - 3 / (K - 1)))


def boltzmann_d2(theta, K):
    """Paired fraction by numerical solution for the activity."""
    def excess(lnz):
        z = np.exp(lnz)
        return (z + K * z * z) / (1 + 2 * z + K * z * z) - theta
    z = np.exp(brentq(excess, -30, 20, xtol=1e-14, rtol=1e-14))
    return K * z * z / (1 + 2 * z + K * z * z)


def log_slope(func, theta, step=1e-4):
    up, down = func(theta * np.exp(step)), func(theta * np.exp(-step))
    return np.log(up / down) / (2 * step)


# Site-by-site enumeration of four dimers
for z in (0.003, 0.05, 0.4, 3.0):
    total = atoms = pairs = singles = 0.0
    for sites in itertools.product((0, 1), repeat=8):
        n_atoms = sum(sites)
        occupation = [sites[2 * i] + sites[2 * i + 1] for i in range(4)]
        n_pairs = occupation.count(2)
        weight = z**n_atoms * K**n_pairs
        total += weight
        atoms += weight * n_atoms / 8
        pairs += weight * n_pairs / 4
        singles += weight * occupation.count(1) / 4
    _, d1, d2 = dimers(atoms / total, K)
    assert abs(d2 / (pairs / total) - 1) < 1e-9
    assert abs(d1 / (singles / total) - 1) < 1e-9

# Fixed number of atoms on many dimers; finite-size error is of order 1/M
M = 4000
for theta in (0.02, 0.2, 0.5, 0.9):
    N = int(round(2 * M * theta))
    n2 = np.arange(max(0, N - M), N // 2 + 1)
    n1 = N - 2 * n2
    n0 = M - n1 - n2
    logw = (gammaln(M + 1) - gammaln(n0 + 1) - gammaln(n1 + 1)
            - gammaln(n2 + 1) + n1 * np.log(2) + n2 * np.log(K))
    weight = np.exp(logw - logw.max())
    mean_d2 = (weight @ n2) / weight.sum() / M
    assert abs(mean_d2 - dimers(theta, K)[2]) < 1e-3 * theta + 1e-5

# Local order, its limits and its special coverages
for theta in (1e-4, 0.003, 0.03, 0.2, 0.5, 0.8, 0.99):
    for K_test in (1.5, K, 400.0):
        slope = log_slope(lambda x: boltzmann_d2(x, K_test), theta)
        assert abs(slope - order(theta, K_test)) < 1e-5
theta_c = crossover(K)
theta_first = 0.5 * (1 - np.sqrt(1 - 15 / (K - 1)))
assert abs(log_slope(lambda x: boltzmann_d2(x, K), theta_c) - 1.5) < 1e-5
assert abs(log_slope(lambda x: boltzmann_d2(x, K), theta_first) - 1.25) < 1e-5
assert abs(log_slope(lambda x: boltzmann_d2(x, K), 0.5) - 1
           - np.exp(-eps / (2 * kT))) < 1e-5
assert abs(boltzmann_d2(1e-6, K) / (K * 1e-12) - 1) < 1e-3
assert abs(boltzmann_d2(0.3, 1.0) - 0.09) < 1e-9


# Integrated decay from full coverage
def elapsed_kt(theta, K):
    d0, d1, _ = dimers(theta, K)
    z = d1 / (2 * d0)
    q = np.sqrt(K - 1)
    F = (2 * (K - 1) * np.log(z) - 1 / z - (K - 1) * np.log(1 + 2 * z + K * z * z)
         - 2 * q * np.arctan((K * z + 1) / q))
    F_full = -(K - 1) * np.log(K) - np.pi * q
    return (F_full - F) / K


def quadrature_kt(theta):
    return quad(lambda y: np.exp(y) / dimers(np.exp(y), K)[2],
                np.log(theta), 0, epsabs=1e-10, epsrel=1e-10, limit=400)[0]


for theta in (0.8, 0.5, 0.1, 0.01, 0.001):
    assert abs(elapsed_kt(theta, K) / quadrature_kt(theta) - 1) < 1e-7
assert abs(1e-6 * K * quadrature_kt(1e-6) - 1) < 5e-3


# Apparent activation energy at fixed coverage
def energy_app(theta):
    _, d1, d2 = dimers(theta, K)
    S = root_S(theta, K)
    return E_des - eps * K * theta * (1 - theta) * d1 / (d2 * S * (1 + S))


def log_rate(beta, theta):
    return np.log(nu_des) - beta * E_des + np.log(boltzmann_d2(theta, np.exp(beta * eps)))


for theta in (1e-5, 0.01, 0.1, 0.5, 0.9):
    db = 1e-3
    numeric = -(log_rate(1 / kT + db, theta) - log_rate(1 / kT - db, theta)) / (2 * db)
    assert abs(numeric - energy_app(theta)) < 1e-6
assert abs(energy_app(1e-6) - (E_des - eps)) < 1e-3


# Finite hopping in well-mixed rate equations, time in units of 1/k
def rates(s, y):
    d1, d2 = y
    split = (b / k) * (d2 * (1 - d1 - d2) - K * d1 * d1 / 4)
    return [2 * split, -split - d2]


def reached(s, y):
    return y[1] + y[0] / 2 - theta_c


reached.terminal = True
start = dimers(0.9, K)
run = solve_ivp(rates, (0, 100), [start[1], start[2]], method="Radau",
                events=reached, rtol=1e-9, atol=1e-13)
assert run.status == 1
d2_run = run.y_events[0][0][1]
d0_c, d1_c, d2_c = dimers(theta_c, K)
K_eff = K / (1 + k * (1 - order(theta_c, K) * d2_c / theta_c) / (b * d0_c))
lag_run = 1 - d2_run / d2_c
lag_formula = 1 - dimers(theta_c, K_eff)[2] / d2_c
assert lag_run > 0 and abs(lag_formula / lag_run - 1) < 0.1


# Two atoms confined to one ring of L dimers (L even), states by separation
def slow_rate(L, k_des):
    half = L // 2
    outward = np.full(half, 2 * h)
    inward = np.full(half, 2 * h)
    outward[0] = 4 * h / K
    inward[0] = h
    inward[-1] = 4 * h
    diagonal = np.zeros(half + 1)
    diagonal[:-1] += outward
    diagonal[1:] += inward
    diagonal[0] += k_des
    return eigh_tridiagonal(diagonal, -np.sqrt(outward * inward),
                            eigvals_only=True, select="i", select_range=(0, 0))[0]


def pair_probability(L):
    return K / (K + 2 * (L - 1))


L_test, k_slow = 800, k / 100
P_test = pair_probability(L_test)
encounter = 1 / slow_rate(L_test, k_slow) - 1 / (k_slow * P_test)
assert abs(encounter / ((1 - P_test) * L_test**2 / (24 * h)) - 1) < 0.03
theta_mix = k * K / (48 * h)
L_mix = 2 * int(round(0.5 / theta_mix))
ratio_mix = slow_rate(L_mix, k) / (k * pair_probability(L_mix))
assert 0.4 < ratio_mix < 0.65
L_c = 2 * int(round(0.5 / theta_c))
ratio_c = slow_rate(L_c, k) / (k * pair_probability(L_c))


# Attraction between neighbouring paired dimers, by transfer matrix
def row_d2(theta, w):
    def fractions(lnz):
        z = np.exp(lnz)
        root = np.sqrt(np.array([1.0, 2 * z, K * z * z]))
        matrix = np.outer(root, root)
        matrix[2, 2] *= np.exp(w / kT)
        return np.linalg.eigh(matrix)[1][:, -1] ** 2

    def excess(lnz):
        p = fractions(lnz)
        return p[2] + p[1] / 2 - theta
    return fractions(brentq(excess, -16, 8, xtol=1e-13, rtol=1e-13))[2]


def row_order(theta, w):
    return log_slope(lambda x: row_d2(x, w), theta, 1e-3)


assert abs(row_d2(0.1, 0.0) / dimers(0.1, K)[2] - 1) < 1e-8
n_half_row = row_order(0.5, w_row)
theta_c_row = brentq(lambda x: row_order(x, w_row) - 1.5, 1e-3, 0.2, xtol=1e-7)

# Parallel path from two adjacent paired dimers, 20 % of the rate at half coverage
share = 0.2
d2_half = dimers(0.5, K)[2]
c_path = share / ((1 - share) * d2_half)
n_two_paths = log_slope(lambda x: boltzmann_d2(x, K) + c_path * boltzmann_d2(x, K)**2, 0.5)
assert abs(n_two_paths - order(0.5, K) * (1 + share)) < 1e-5

# Step sites on a miscut wafer
terrace = (a_si / 4) / np.tan(np.radians(miscut))
step_fraction = (a_si / np.sqrt(2)) / terrace
site_density = 2 / (a_si * 1e-7)**2

print(f"Temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"Pairing energy {eps:.2f} eV, K = {K:.2f}")
print(f"Desorption barrier {E_des:.2f} eV, prefactor {nu_des:.0e} /s")
print(f"Hop barrier {E_hop:.2f} eV, prefactor {nu_hop:.0e} /s")
print(f"Desorption constant k = {k:.4e} /s, 1/k = {1/k:.1f} s")
print(f"Single-H hop rate h = {h:.3f} /s per direction")
print(f"Pair-splitting constant b = {b:.4f} /s, k/b = {k/b:.5f}")
print(f"Minimum order, at 0.5 ML: {order(0.5, K):.4f}")
print(f"Order 1.5 at coverage {theta_c:.5f} ML")
print(f"Order <= 1.25 from {theta_first:.4f} to {1-theta_first:.4f} ML")
print(f"Low-coverage scale 1/(4K) = {1/(4*K):.5f} ML")
print("Columns: theta (ML), d1, d2, order, rate (ML/s), E_app (eV), time from 1 ML (s)")
for theta in (0.9, 0.5, 0.2, 0.1, 0.05, theta_c, 0.003, 0.001):
    _, d1, d2 = dimers(theta, K)
    print(f"{theta:.5f}  {d1:.5f}  {d2:.4e}  {order(theta, K):.4f}  "
          f"{k*d2:.4e}  {energy_app(theta):.4f}  {elapsed_kt(theta, K)/k:.1f}")
print(f"Pure first-order time from 1 to 0.5 ML: {np.log(2)/k:.1f} s")
print(f"Pure first-order time from 1 to 0.001 ML: {np.log(1000)/k:.1f} s")
print(f"Surface Si density {site_density:.3e} /cm2")
print(f"H2 flux at 0.5 ML: {k*d2_half*site_density/2:.3e} /(cm2 s)")
print("Sizes of neglected effects:")
print(f"Well-mixed hopping lag of rate at order 1.5: {100*lag_run:.4f} %")
print(f"The same lag from the first-order formula: {100*lag_formula:.4f} %")
print(f"Two atoms on a ring, rate / equilibrium rate at order 1.5: {ratio_c:.4f}")
print(f"Two atoms on a ring, equilibrium fails near {theta_mix:.3e} ML")
print(f"Rate / equilibrium rate there: {ratio_mix:.4f}")
print(f"Model order at that coverage: {order(theta_mix, K):.4f}")
print(f"Row attraction {w_row:.2f} eV: order at 0.5 ML = {n_half_row:.4f}")
print(f"Row attraction {w_row:.2f} eV: order 1.5 at {theta_c_row:.5f} ML")
for eps_alt in (0.20, 0.30):
    K_alt = np.exp(eps_alt / kT)
    print(f"Pairing energy {eps_alt:.2f} eV: minimum order {order(0.5, K_alt):.4f}, "
          f"order 1.5 at {crossover(K_alt):.5f} ML")
print(f"Miscut {miscut:.1f} deg: terrace {terrace:.1f} nm, step sites {step_fraction:.5f} ML")
print(f"Two-dimer path with {100*share:.0f} % of rate: order at 0.5 ML = {n_two_paths:.4f}")
print("checks complete")
```

Output:

```
Temperature 700 K, kT = 0.06032 eV
Pairing energy 0.25 eV, K = 63.08
Desorption barrier 2.50 eV, prefactor 1e+15 /s
Hop barrier 1.70 eV, prefactor 1e+13 /s
Desorption constant k = 1.0018e-03 /s, 1/k = 998.2 s
Single-H hop rate h = 5.762 /s per direction
Pair-splitting constant b = 0.3653 /s, k/b = 0.00274
Minimum order, at 0.5 ML: 1.1259
Order 1.5 at coverage 0.01223 ML
Order <= 1.25 from 0.0646 to 0.9354 ML
Low-coverage scale 1/(4K) = 0.00396 ML
Columns: theta (ML), d1, d2, order, rate (ML/s), E_app (eV), time from 1 ML (s)
0.90000  0.06173  8.6914e-01  1.2069  8.7072e-04  2.4964  107.4
0.50000  0.11182  4.4409e-01  1.1259  4.4490e-04  2.4860  743.0
0.20000  0.08669  1.5665e-01  1.1567  1.5694e-04  2.4704  1837.6
0.10000  0.06173  6.9137e-02  1.2069  6.9263e-05  2.4550  2775.7
0.05000  0.04151  2.9245e-02  1.2796  2.9298e-05  2.4351  3860.5
0.01223  0.01611  4.1764e-03  1.5000  4.1840e-06  2.3775  6962.3
0.00300  0.00516  4.2171e-04  1.7575  4.2248e-07  2.3117  13381.7
0.00100  0.00189  5.6291e-05  1.8951  5.6394e-08  2.2767  25988.1
Pure first-order time from 1 to 0.5 ML: 691.9 s
Pure first-order time from 1 to 0.001 ML: 6895.2 s
Surface Si density 6.783e+14 /cm2
H2 flux at 0.5 ML: 1.509e+11 /(cm2 s)
Sizes of neglected effects:
Well-mixed hopping lag of rate at order 1.5: 0.0669 %
The same lag from the first-order formula: 0.0668 %
Two atoms on a ring, rate / equilibrium rate at order 1.5: 0.9894
Two atoms on a ring, equilibrium fails near 2.285e-04 ML
Rate / equilibrium rate there: 0.4763
Model order at that coverage: 1.9728
Row attraction 0.03 eV: order at 0.5 ML = 1.1206
Row attraction 0.03 eV: order 1.5 at 0.01243 ML
Pairing energy 0.20 eV: minimum order 1.1906, order 1.5 at 0.02911 ML
Pairing energy 0.30 eV: minimum order 1.0832, order 1.5 at 0.00525 ML
Miscut 0.1 deg: terrace 77.8 nm, step sites 0.00494 ML
Two-dimer path with 20 % of rate: order at 0.5 ML = 1.3511
checks complete
```
